**Symmetric slab waveguide and finite quantum well: numerical tests**

The program tests that the guided TE modes of a symmetric slab are the bound states of a finite square well, with at least one mode at every positive frequency. The core has half width a and index n1, the claddings have index n2 < n1, k0 = ω/c, and R = a k0 √(n1² − n2²) measures the strength of the guide; u and w are the scaled core wave number and cladding decay rate. It asserts symbolically that Maxwell's curl equations give the wave equation used. At four photon energies it asserts that an optical grid calculation, a quantum well diagonalized in a sine basis and the mode equation agree in the number of modes and in their values. Further assertions cover the weak-guiding law for w, the core share of ∫E², and the cutoff that appears when one cladding index is lowered. All materials are taken as lossless, with the same indices at every photon energy; real materials with an index near 3.5 generally absorb at the higher energies used here. For n1 = 3.5, n2 = 1.5 and a = 1000 angstrom, the output shows one mode at 0.8 eV with effective index 2.8062, and five modes at 4.5 eV. At 0.08 eV the symmetric slab keeps one mode, while the slab with one cladding of index 1.0 has none, its cutoff being 0.1060 eV.

## Numerical check

```python
# Result under test: the TE modes of a symmetric slab waveguide are the bound
# states of a finite square well, and at least one exists at every frequency > 0.
# Symbols (atomic units): a = half width of the core, k0 = omega/c,
# beta = propagation constant, R = a*k0*sqrt(n_core^2 - n_clad^2),
# u = a*sqrt(n_core^2 k0^2 - beta^2), w = a*sqrt(beta^2 - n_clad^2 k0^2).
# Well: depth V0 = k0^2 (n_core^2 - n_clad^2)/2, energy = -(w/a)^2/2, mass 1.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR_ANG = pc["Bohr radius"][0] * 1e10
ALPHA = pc["fine-structure constant"][0]
n_core, n_clad, n_low = 3.5, 1.5, 1.0
half_width_ang = 1000.0
a = half_width_ang / BOHR_ANG
contrast = n_core**2 - n_clad**2


def wave_number(photon_ev):
    return ALPHA * photon_ev / HARTREE_EV


def strength(photon_ev):
    return a * wave_number(photon_ev) * np.sqrt(contrast)


def modes_from_equation(R):
    """Pairs (u, w) from u = m*pi/2 + arccos(u/R)."""
    found = []
    for m in range(int(np.ceil(2 * R / np.pi))):
        def mismatch(u):
            return u - m * np.pi / 2 - np.arccos(u / R)
        u = brentq(mismatch, 0.0, R, xtol=1e-15)
        found.append((u, u * np.tan(u - m * np.pi / 2)))
    return found


def modes_on_grid(photon_ev, n_left, n_right, half_box, per_a):
    """a^2 (beta^2 - n_max^2 k0^2) of guided modes, largest first.
    half_box is in units of a; interfaces lie midway between grid points."""
    count = int(half_box * per_a)
    s = (np.arange(2 * count) - count + 0.5) / per_a
    index = np.where(s < -1, n_left, np.where(s > 1, n_right, n_core))
    n_max = max(n_left, n_right)
    scale = (a * wave_number(photon_ev))**2
    diagonal = scale * (index**2 - n_max**2) - 2.0 * per_a**2
    off = np.full(2 * count - 1, float(per_a**2))
    top = scale * (n_core**2 - n_max**2)
    values = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select="v", select_range=(0.0, top))
    return np.sort(values)[::-1]


def well_energies(photon_ev, half_box=15, size=400):
    """Bound energies in hartree of the square well, in a sine basis."""
    depth = wave_number(photon_ev)**2 * contrast / 2
    length = 2 * half_box * a
    p = np.arange(1, size + 1)

    def core_cosine(r):
        return 2 * a * np.cos(r * np.pi / 2) * np.sinc(r * a / length)
    overlap = (core_cosine(p[:, None] - p[None, :])
               - core_cosine(p[:, None] + p[None, :])) / length
    h = np.diag((p * np.pi / length)**2 / 2) - depth * overlap
    energies = eigh(h, eigvals_only=True)
    return energies[energies < 0]


def core_share(R, w):
    return w * (1 + w / R**2) / (1 + w)


# Wave equation and magnetic field from the curl equations.
x, y, z = sp.symbols("x y z", real=True)
om, be, c = sp.symbols("omega beta c", positive=True)
profile, field = sp.Function("n")(x), sp.Function("E")(x)
wave = sp.exp(sp.I * be * z)


def curl(v):
    return [sp.diff(v[2], y) - sp.diff(v[1], z),
            sp.diff(v[0], z) - sp.diff(v[2], x),
            sp.diff(v[1], x) - sp.diff(v[0], y)]


electric = [sp.Integer(0), field * wave, sp.Integer(0)]
magnetic = [part / (sp.I * om) for part in curl(electric)]
assert sp.simplify(magnetic[0] / wave + be * field / om) == 0
assert sp.simplify(magnetic[2] / wave + sp.I * field.diff(x) / om) == 0
ampere = [b + sp.I * om * profile**2 / c**2 * e
          for b, e in zip(curl(magnetic), electric)]
helmholtz = field.diff(x, 2) + (profile**2 * om**2 / c**2 - be**2) * field
assert sp.simplify(ampere[0]) == 0 and sp.simplify(ampere[2]) == 0
assert sp.simplify(ampere[1] * om / (sp.I * wave) - helmholtz) == 0

# Optical grid, quantum well and mode equation must agree, mode by mode.
count_rows = []
for photon in (0.8, 1.5, 2.5, 4.5):
    R = strength(photon)
    predicted = np.array([w**2 for u, w in modes_from_equation(R)])
    optical = modes_on_grid(photon, n_clad, n_clad, 15, 200)
    quantum = -2 * a**2 * well_energies(photon)
    assert len(optical) == len(quantum) == len(predicted)
    # Tolerances cover the grid spacing and the finite sine basis.
    assert np.max(abs(optical - predicted)) < 5e-4 * R**2
    assert np.max(abs(quantum - optical)) < 1e-3 * R**2
    count_rows.append((photon, R, len(optical)))

# Weak guiding: the mode survives and follows the low-frequency law.
R_weak = strength(0.08)
w_weak = modes_from_equation(R_weak)[0][1]
grid_weak = modes_on_grid(0.08, n_clad, n_clad, 900, 20)
assert len(grid_weak) == 1
assert abs(grid_weak[0] / w_weak**2 - 1) < 1e-3
for photon in (0.08, 0.008):
    R = strength(photon)
    w = modes_from_equation(R)[0][1]
    assert abs(w / R**2 - (1 - 2 * R**2 / 3)) < 2 * R**4
    assert abs(core_share(R, w) / (2 * R**2) - 1) < 3 * R**2

# Core share of the integral of E^2, by direct integration of the field.
for photon in (0.8, 0.08):
    R = strength(photon)
    u, w = modes_from_equation(R)[0]
    inside = quad(lambda s: np.cos(u * s)**2, 0, 1)[0]
    outside = quad(lambda t: (np.cos(u) * np.exp(-w * t))**2, 0, np.inf)[0]
    assert abs(inside / (inside + outside) - core_share(R, w)) < 1e-7

# Unequal claddings: a cutoff appears, bracketed from both sides on the grid.
cutoff_phase = np.arctan(np.sqrt((n_clad**2 - n_low**2) / contrast))
cutoff_ev = 0.5 * cutoff_phase / strength(1.0)
below = len(modes_on_grid(0.9 * cutoff_ev, n_low, n_clad, 900, 20))
above = len(modes_on_grid(1.1 * cutoff_ev, n_low, n_clad, 900, 20))
asym_weak = len(modes_on_grid(0.08, n_low, n_clad, 900, 20))
assert (below, above, asym_weak) == (0, 1, 0)

photon = 0.8
k0, R = wave_number(photon), strength(photon)
u, w = modes_from_equation(R)[0]
beta = np.sqrt((n_clad * k0)**2 + (w / a)**2)
print(f"core index n1 = {n_core}, cladding index n2 = {n_clad}")
print(f"core half width a = {half_width_ang:.0f} angstrom")
print(f"photon energy = {photon} eV")
print(f"k0 = {k0 / BOHR_ANG:.5e} 1/angstrom")
print(f"R = {R:.5f}, u = {u:.5f}, w = {w:.5f} (no unit)")
print(f"cos u = {np.cos(u):.5f}, u/R = {u / R:.5f} (no unit)")
print(f"well depth V0 = {k0**2 * contrast / 2 * HARTREE_EV:.4e} eV")
print(f"well energy, mode equation = {-(w / a)**2 / 2 * HARTREE_EV:.4e} eV")
print(f"well energy, sine basis = {well_energies(photon)[0] * HARTREE_EV:.4e} eV")
print(f"beta = {beta / BOHR_ANG:.5e} 1/angstrom")
print(f"effective index, mode equation = {beta / k0:.4f}")
grid_w2 = modes_on_grid(photon, n_clad, n_clad, 15, 200)[0]
print(f"effective index, optical grid = "
      f"{np.sqrt(n_clad**2 + grid_w2 / (a * k0)**2):.4f}")
print("Lowest mode as the photon energy falls, indices fixed:")
for photon in (0.8, 0.08, 0.008):
    R = strength(photon)
    u, w = modes_from_equation(R)[0]
    excess = (w / (a * wave_number(photon)))**2
    shift = excess / (np.sqrt(n_clad**2 + excess) + n_clad)
    print(f"{photon} eV: R = {R:.5f}, w = {w:.4e}, w/R^2 = {w / R**2:.5f}")
    print(f"  decay length a/w = {half_width_ang / w:.4e} angstrom")
    print(f"  effective index minus n2 = {shift:.3e}")
    print(f"  core share of E^2 = {core_share(R, w):.3e}")
print("Number of guided modes found on the optical grid:")
for photon, R, number in count_rows:
    print(f"{photon} eV: 2R/pi = {2 * R / np.pi:.3f}, modes = {number}")
print(f"one cladding replaced by index n3 = {n_low}:")
print(f"cutoff photon energy = {cutoff_ev:.4f} eV")
print(f"modes at 0.9 cutoff = {below}, at 1.1 cutoff = {above}")
print(f"modes at 0.08 eV: symmetric = {len(grid_weak)}, "
      f"asymmetric = {asym_weak}")
print("OK")
```

It prints:

```
core index n1 = 3.5, cladding index n2 = 1.5
core half width a = 1000 angstrom
photon energy = 0.8 eV
k0 = 4.05418e-04 1/angstrom
R = 1.28205, u = 0.84803, w = 0.96150 (no unit)
cos u = 0.66146, u/R = 0.66146 (no unit)
well depth V0 = 6.2622e-06 eV
well energy, mode equation = -3.5223e-06 eV
well energy, sine basis = -3.5223e-06 eV
beta = 1.13768e-03 1/angstrom
effective index, mode equation = 2.8062
effective index, optical grid = 2.8062
Lowest mode as the photon energy falls, indices fixed:
0.8 eV: R = 1.28205, w = 9.6150e-01, w/R^2 = 0.58498
  decay length a/w = 1.0400e+03 angstrom
  effective index minus n2 = 1.306e+00
  core share of E^2 = 7.769e-01
0.08 eV: R = 0.12820, w = 1.6260e-02, w/R^2 = 0.98925
  decay length a/w = 6.1501e+04 angstrom
  effective index minus n2 = 5.269e-02
  core share of E^2 = 3.183e-02
0.008 eV: R = 0.01282, w = 1.6435e-04, w/R^2 = 0.99989
  decay length a/w = 6.0847e+06 angstrom
  effective index minus n2 = 5.477e-04
  core share of E^2 = 3.286e-04
Number of guided modes found on the optical grid:
0.8 eV: 2R/pi = 0.816, modes = 1
1.5 eV: 2R/pi = 1.530, modes = 2
2.5 eV: 2R/pi = 2.551, modes = 3
4.5 eV: 2R/pi = 4.591, modes = 5
one cladding replaced by index n3 = 1.0:
cutoff photon energy = 0.1060 eV
modes at 0.9 cutoff = 0, at 1.1 cutoff = 1
modes at 0.08 eV: symmetric = 1, asymmetric = 0
OK
```
